\section*{Strain-quenched spin-orbit coupling and D in the divacancy triplet-E state}

\section{A number to explain}

Take a divacancy excited state with an axial spin-orbit constant of 4 GHz and an axial spin-spin constant of 1 GHz. Without strain, spin-orbit coupling splits the orbital pair in each of $m_s=+1$ and $m_s=-1$ into levels shifted by $+4$ and $-4$ GHz. Under a transverse strain of $5\times10^{-5}$ the state divides into two orbital branches, whose zero-field parameters are 1.332 GHz and 0.668 GHz. The 4 GHz effect has shrunk to about 0.33 GHz, and it has opposite signs in the two branches.

These notes derive both facts. They also identify what strain does not remove: a transverse spin-spin splitting of first order, which in this example exceeds the remaining spin-orbit shift.

\section{The model and its conventions}

The defect is an axial divacancy of symmetry $C_{3v}$, with $z$ along its axis. The excited triplet has two real orbital states, $e_x$ and $e_y$, and spin $S=1$. Pauli matrices $\sigma_i$ act on $(e_x,e_y)$, and spin operators are dimensionless. All constants are energies divided by Planck's constant, in GHz. There is no magnetic field, and hyperfine coupling is left out.

\subsection{Where the axial spin-orbit term comes from}

Put one particle in an $a_1$ orbital and one in the $e$ pair. The axial one-particle coupling is
\[
\zeta\sum_{k=1}^2 l_{kz}s_{kz}
=\frac{\zeta}{2}(l_{1z}+l_{2z})(s_{1z}+s_{2z})
+\frac{\zeta}{2}(l_{1z}-l_{2z})(s_{1z}-s_{2z}).
\]
Multiplying out the right side cancels the terms $l_{1z}s_{2z}$ and $l_{2z}s_{1z}$. The last product is odd under exchange of the spins alone, so it connects the triplet to a singlet and has no matrix element within the triplet. In the first product the spin sum is $S_z$. The orbital sum acts on the $e$ particle alone, because $l_z$ gives zero on $a_1$. In the real basis $l_z$ is imaginary and antisymmetric, hence proportional to $\sigma_y$; its magnitude is absorbed in $\zeta$. The projected coupling is
\[
\lambda\sigma_yS_z,\qquad \lambda=\zeta/2 .
\]
The half appears because the $e$ particle carries half of the triplet spin. For holes $\lambda$ changes sign. This leaves terms in $\lambda^2$ unchanged but reverses terms linear in $\lambda$.

The operators $l_x,l_y$ have no elements inside the $e$ pair: an imaginary antisymmetric $2\times2$ matrix has one independent component, which transforms like $l_z$. They connect $a_1$ with $e$, and so lead out of the configuration.

\subsection{Strain and spin-spin terms}

Write
\[
Q_1=S_x^2-S_y^2,\quad Q_2=\{S_x,S_y\},\quad
X_1=\{S_x,S_z\},\quad X_2=\{S_y,S_z\}.
\]
The Hamiltonian is
\begin{align}
H={}&\delta(\cos\phi\,\sigma_z+\sin\phi\,\sigma_x)
+\lambda\sigma_yS_z+D(S_z^2-\tfrac23)\notag\\
&+d_2(\sigma_zQ_1+\sigma_xQ_2)
+d_1(\sigma_zX_1-\sigma_xX_2).\label{H}
\end{align}
Here $\delta>0$ is half the strain splitting, $\Delta=2\delta$, and $\phi$ is the strain angle in the orbital plane.

The signs in the last line follow from symmetry. Under a rotation by $\theta$ about $z$, the pairs $(\sigma_z,\sigma_x)$ and $(Q_1,Q_2)$ rotate by $2\theta$, so their scalar product is invariant. The pair $(X_1,X_2)$ rotates by $\theta$. For $\theta=120^\circ$, a rotation by $2\theta$ equals one by $-\theta$, which is how $(X_1,-X_2)$ rotates. This permits the $d_1$ term. The mirror $y\to-y$ reverses $\sigma_x,Q_2,X_2$ and leaves $\sigma_z,Q_1,X_1$ unchanged, so both terms survive it.

\subsection{What is meant by D in a branch}

For a branch spin Hamiltonian $h$, the coefficient of $S_z^2-\frac23$ is obtained by a trace:
\begin{equation}
D[h]=\frac{\mathrm{Tr}[h(S_z^2-\frac23)]}{\mathrm{Tr}[(S_z^2-\frac23)^2]}
=\frac{h_{++}+h_{--}}2-h_{00}.\label{proj}
\end{equation}
The diagonal of $S_z^2-\frac23$ is $(\frac13,-\frac23,\frac13)$, so the denominator is $\frac23$ and the second form follows. This $D$ belongs to the defect axis, whether or not that axis remains a principal axis of the spin Hamiltonian.

\section{Why the first-order term vanishes}

The strain eigenstates with energies $\pm\delta$ are
\[
|+\rangle=\begin{pmatrix}\cos(\phi/2)\\ \sin(\phi/2)\end{pmatrix},\qquad
|-\rangle=\begin{pmatrix}-\sin(\phi/2)\\ \cos(\phi/2)\end{pmatrix}.
\]
Both are real. For any real vector $(u_1,u_2)$,
\[
\langle u|\sigma_y|u\rangle=-iu_1u_2+iu_2u_1=0 .
\]
A real orbital carries no axial orbital moment, so $\lambda\sigma_yS_z$ has no first-order effect within a branch. Between branches,
\[
\sigma_y|-\rangle=-i\begin{pmatrix}\cos(\phi/2)\\ \sin(\phi/2)\end{pmatrix}=-i|+\rangle,
\qquad \langle+|\sigma_y|-\rangle=-i .
\]
The magnitude is 1 for every $\phi$. Strain has moved the whole spin-orbit coupling into the off-diagonal element, whatever its direction.

\section{The axial model, solved without expansion}

Set $d_1=d_2=0$. Then $S_z$ is conserved. For $m_s=\pm1$ the orbital matrix in the basis $(|+\rangle,|-\rangle)$ is
\[
\begin{pmatrix}\delta&-i\lambda m_s\\ i\lambda m_s&-\delta\end{pmatrix},
\qquad \text{eigenvalues }\pm R,\quad R=\sqrt{\delta^2+\lambda^2}.
\]
For $m_s=0$ the eigenvalues are $\pm\delta$. Adding the spin-spin energies $D/3$ and $-2D/3$ and subtracting gives
\begin{equation}
D_\pm=\left(\tfrac D3\pm R\right)-\left(-\tfrac{2D}3\pm\delta\right)
=D\pm(R-\delta).\label{exact}
\end{equation}
Multiplying and dividing by $R+\delta$,
\[
R-\delta=\frac{\lambda^2}{R+\delta}
=\frac{\lambda^2}{2\delta}-\frac{\lambda^4}{8\delta^3}+\cdots
\qquad(|\lambda|<\delta).
\]
The leading contribution is therefore $\pm\lambda^2/\Delta$. The mechanism is level repulsion: in the states $m_s=\pm1$ the two branches push each other apart, while in $m_s=0$ they do not. The upper branch thus gains in $D$ what the lower one loses. In this model $D_++D_-=2D$ holds at any nonzero strain.

\subsection{The induced orbital moment}

Quenching is incomplete at finite strain. Differentiating the energy $\pm R$ with respect to $\lambda$ gives, for $m_s=+1$,
\[
\langle\sigma_y\rangle_\pm=\pm\frac{\lambda}{\sqrt{\delta^2+\lambda^2}} .
\]
The state $m_s=-1$ has the opposite moment. To leading order the spin-orbit energy $\lambda\langle\sigma_y\rangle$ is $\pm\lambda^2/\delta$, while the strain energy changes by $\mp\lambda^2/(2\delta)$. Their sum is $\pm\lambda^2/(2\delta)$: half the spin-orbit energy is spent on tilting the orbital away from its strain eigenstate.

\subsection{Weak strain}

For $\delta\ll|\lambda|$ the shift $R-\delta$ tends to $|\lambda|$, linear rather than quadratic. At $\delta=0$ the two $m_s=0$ orbitals are degenerate, and a separate $D$ for each branch loses its meaning. The strain dependence for $\lambda=4$ GHz, at the strain coupling used below, is
\begin{center}
\begin{tabular}{ccc}
strain & $R-\delta$ (GHz) & $\lambda^2/\Delta$ (GHz)\\
$5\times10^{-6}$ & 2.256 & 3.309\\
$2\times10^{-5}$ & 0.795 & 0.827\\
$1\times10^{-4}$ & 0.1651 & 0.1654
\end{tabular}
\end{center}

\section{All terms through second order}

Now restore $d_1$ and $d_2$. Define
\[
\sigma_\parallel=\cos\phi\,\sigma_z+\sin\phi\,\sigma_x,\qquad
\sigma_\perp=-\sin\phi\,\sigma_z+\cos\phi\,\sigma_x .
\]
The first is diagonal in the branches, with values $\pm1$; the second exchanges them. Inverting,
\[
\sigma_z=\cos\phi\,\sigma_\parallel-\sin\phi\,\sigma_\perp,\qquad
\sigma_x=\sin\phi\,\sigma_\parallel+\cos\phi\,\sigma_\perp .
\]
The transverse spin-spin terms become $\sigma_\parallel P+\sigma_\perp T$, where
\begin{align*}
P&=d_2(\cos\phi\,Q_1+\sin\phi\,Q_2)+d_1(\cos\phi\,X_1-\sin\phi\,X_2),\\
T&=d_2(-\sin\phi\,Q_1+\cos\phi\,Q_2)-d_1(\sin\phi\,X_1+\cos\phi\,X_2).
\end{align*}
The operators coupling the branches are
\[
V_{+-}=T-i\lambda S_z,\qquad V_{-+}=T+i\lambda S_z .
\]

Let $\psi_\pm$ be the spin parts of a state in the two branches, and $h_\pm$ the first-order spin Hamiltonians. The lower component of the eigenvalue equation reads
\[
(E+\delta-h_-)\psi_-=V_{-+}\psi_+ .
\]
For an upper-branch state $E\approx\delta$. If $\delta$ is large compared with $|\lambda|,|D|,|d_1|,|d_2|$, the bracket is $2\delta$ to leading order, so $\psi_-=V_{-+}\psi_+/(2\delta)$. Inserting this in the upper component adds $V_{+-}V_{-+}/(2\delta)$ to $h_+$. For the lower branch the denominator is $-2\delta$ and the operators appear in the other order. Since
\[
(T\mp i\lambda S_z)(T\pm i\lambda S_z)
=T^2+\lambda^2S_z^2\pm i\lambda[T,S_z],
\]
the branch Hamiltonians, measured from $\pm\delta$, are
\begin{equation}
H_\pm=D(S_z^2-\tfrac23)\pm P
\pm\frac{\lambda^2S_z^2+T^2}{2\delta}
+\frac{i\lambda[T,S_z]}{2\delta}.\label{second}
\end{equation}
The squares have opposite signs in the branches. The commutator has the same sign in both, because the reversed denominator is compensated by the reversed operator order.

The neglected operators start at order $\delta^{-2}$. This was tested against branch Hamiltonians extracted from the six-level eigenvectors, with $\lambda=4$, $D=1$, $d_1=0.6$, $d_2=0.8$ GHz and $\phi=0.7$ rad. Raising $\delta$ from 200 to 400 GHz reduced the error norm by a factor 3.98, close to the expected 4.

\subsection{The axial part}

In the order $m_s=+1,0,-1$, the matrix of $T$ is
\[
T=\begin{pmatrix}0&x&y\\x^*&0&-x\\y^*&-x^*&0\end{pmatrix},\quad
x=\frac{i d_1e^{i\phi}}{\sqrt2},\quad y=-i d_2e^{-i\phi}.
\]
These entries use $(Q_1)_{+-}=1$, $(Q_2)_{+-}=-i$, $(X_1)_{+0}=1/\sqrt2$ and $(X_2)_{+0}=-i/\sqrt2$. The diagonal elements of $T^2$ are the squared lengths of the rows:
\[
(T^2)_{++}=(T^2)_{--}=\frac{d_1^2}{2}+d_2^2,\qquad (T^2)_{00}=d_1^2 .
\]
By Eq.~\eqref{proj}, $D[T^2]=d_2^2-d_1^2/2$, while $D[S_z^2]=1$. Both $P$ and $[T,S_z]$ have zero diagonals and contribute nothing. Hence
\begin{equation}
D_\pm=D\pm\frac{\lambda^2+d_2^2-d_1^2/2}{2\delta}
+O(\delta^{-2}).\label{result}
\end{equation}
The small spin-spin squares were tested where they are visible: $\delta=2000$, $D=1$, $d_1=2$, $d_2=3$ GHz and $\phi=1.1$ rad. For $\lambda=0$ and 5 GHz, the six-level value of $\delta(D_+-D_-)$ agreed within 1\% with the predicted 7 and 32 GHz$^2$.

\subsection{The rhombic part that strain leaves behind}

Let $Q_\parallel=\cos\phi\,Q_1+\sin\phi\,Q_2$, whose element between $m_s=+1$ and $-1$ is $e^{-i\phi}$. Its coefficient in $H_\pm$ is the rhombic parameter $E_\pm$; to first order, Eq.~\eqref{second} gives $E_\pm=\pm d_2$. For $d_1=0$,
\[
[T,S_z]_{+-}=y(-1-1)=2i d_2e^{-i\phi},
\qquad [T,S_z]=2i d_2Q_\parallel .
\]
Multiplication by $i\lambda/(2\delta)$ gives $-(\lambda d_2/\delta)Q_\parallel$. In this case $T^2=d_2^2S_z^2$ has no rhombic part, so
\begin{equation}
E_\pm=\pm d_2-\frac{\lambda d_2}{\delta}+O(\delta^{-2}).\label{rhombic}
\end{equation}
The first term does not decrease with strain. The second has the same sign in both branches, so $|E_+|$ and $|E_-|$ differ at finite strain. Opposite shifts of $D$ therefore do not mean that the two branches have mirror-image spectra.

\section{Worked example}

The inputs are round model values: $\lambda=4$, $D=1$, $d_2=0.4$ and $d_1=0.05$ GHz, a strain angle of $25^\circ$, and an orbital strain coupling of 2 eV per unit strain. At strain $5\times10^{-5}$,
\[
\delta=2\ \mathrm{eV}\times5\times10^{-5}=24.18\ \mathrm{GHz},\qquad
\Delta=48.36\ \mathrm{GHz}=0.200\ \mathrm{meV}.
\]
With $\lambda/\delta=0.165$, strain is strong enough for the expansion. The spin-orbit shift is
\[
\frac{\lambda^2}{\Delta}=\frac{16}{48.36}=0.331\ \mathrm{GHz}.
\]
Equation~\eqref{exact} gives 0.329 GHz. The difference, $-2.2$ MHz, is close to the quartic term $-\lambda^4/(8\delta^3)=-2.3$ MHz. Transverse spin-spin coupling adds 3.3 MHz to the second-order shift. Equation~\eqref{result} then predicts 1.334 and 0.666 GHz; the six-level diagonalization gives 1.332 and 0.668 GHz. In the axial model, the induced orbital moment in $m_s=+1$ is $\pm0.163$ of its unstrained magnitude. With the transverse terms included, the six zero-field levels are nondegenerate, and time-reversal symmetry makes the orbital moment of each eigenstate zero.

For the rhombic part, $\lambda d_2/\delta=0.066$ GHz, so $E_+=0.334$ and $E_-=-0.466$ GHz. The six-level values are 0.335 and $-0.465$ GHz. Reversing the sign of $\lambda$ alone would change them to 0.465 and $-0.335$ GHz. For $\lambda=4$ GHz, $|E_-|/D_-$ in the lower branch is about 0.70. A convention that orders principal axes so that $|E|\le|D|/3$ would relabel the axes there, and its $D$ would not be the one used here.

If $d_1$ is ignored, the two upper spin levels lie at $D_\pm-|E_\pm|$ and $D_\pm+|E_\pm|$ above the $m_s=0$ level. For the lower branch this gives 0.2030 and 1.1335 GHz, against 0.2115 and 1.1395 GHz with $d_1$ included. The term $d_1$ mixes $m_s=0$ with the other states. At first order its squared couplings sum to $d_1^2$. The commutator term of Eq.~\eqref{second} multiplies the coupling by $1\pm\lambda/(2\delta)$, so in the lower branch the sum is about $0.84\,d_1^2$. The repulsion is then of order $0.84\,d_1^2/(0.2\ \mathrm{GHz})\approx10$ MHz, the right size for these offsets. At this strain angle, averaging the two gaps would therefore overestimate $D_-$ by about 7 MHz. The offset depends on the angle: with the other inputs unchanged it is about 3 MHz at $0^\circ$ and 14 MHz at $60^\circ$.

\section{Corrections from outside the doublet}

\textbf{Vibrations.} The constants $\lambda$, $\delta$, $d_1$ and $d_2$ are values after reduction by Jahn-Teller motion. A linear $E\otimes e$ model with a 60 meV quantum and a 20 meV Jahn-Teller energy has reduction factors 0.4065 for spin-orbit coupling and 0.7032 for strain. The second factor also applies to $d_1$ and $d_2$, which multiply the same orbital operators as strain. An unreduced constant of 9.84 GHz then corresponds to $\lambda=4$ GHz. Diagonalizing this model with strain gives an opposite shift of 0.329 GHz, as in the reduced model, plus a common shift of $-2.9$ MHz. The common part arises because spin-orbit coupling also connects both branches to higher vibronic states, which push their $m_s=\pm1$ levels down. The separation works here because $\Delta=0.2$ meV is far below the vibrational quantum. With the transverse spin-spin terms also included, the vibronic model moves the spin-level gaps of the worked example by about 1 to 4 MHz, so their last two printed digits hold only within the reduced model.

\textbf{The singlet.} The product $(l_{1z}-l_{2z})(s_{1z}-s_{2z})$ set aside earlier couples the $m_s=0$ triplet to the singlet of the same configuration, with the magnitude of the axial spin-orbit constant. Let $J$ be the energy from the lowest triplet level to the lowest singlet level. If $J$ is far above the vibrational quantum, the sum over the singlet's vibrational states restores nearly the full electronic coupling, so the unreduced constant $\lambda_0=9.84$ GHz applies. A singlet at energy $J$ above then lowers $m_s=0$ by about $\lambda_0^2/J$ in both branches and raises both $D$ values by that amount. For $J=0.5$ eV this estimate is 0.8 MHz. Summing over the singlet's vibrational states lowers it to 0.66 MHz if the singlet has the same Jahn-Teller coupling as the triplet, and to 0.77 MHz if it has none. The value of 0.13 MHz in the numerical output uses the reduced $\lambda$ and is too small. Transverse spin-orbit coupling to other orbital configurations also acts in second order. It can shift $D$ by a comparable amount and is not included here.

\textbf{Direct strain dependence and lifetime.} If the spin-spin $D$ itself changes by an assumed 10 GHz per unit strain, the shift is 0.5 MHz. An assumed 15 ns lifetime gives a width of 10.6 MHz for an optical line from a long-lived ground state, and 21.2 MHz for a transition between two excited spin levels that both decay. The spin-orbit shift is well above both widths; the common shifts of $D$ found in this section are below them.

\section{Temperature and exchange between branches}

Suppose phonons exchange the branches at a rate far above the differences between their spin frequencies but far below $\Delta$, and reach equilibrium within the excited-state lifetime. The spin then feels the population average. With spin energies neglected in the weights, $w_\pm\propto e^{\mp\Delta/(2k_BT)}$ and
\[
\overline{\delta D}=\frac{\lambda^2}{\Delta}(w_+-w_-)
=-\frac{\lambda^2}{\Delta}\tanh\frac{\Delta}{2k_BT},
\]
where $\Delta$ is an energy in the exponent. Since $\Delta/k_B=2.3$ K, the mean shift is about $-0.27$ GHz at 1 K, $-0.08$ GHz at 5 K and $-0.02$ GHz at 20 K. For $k_BT\gg\Delta$ it tends to $-\lambda^2/(2k_BT)$, with $k_BT$ here divided by Planck's constant and expressed in GHz; this limit is independent of strain. If exchange is slow, each branch keeps its own $D_\pm$. If its rate is comparable with $\Delta$ or higher, the branches are no longer well-separated levels, and this average is not justified. These averages describe a limiting case, and the low-temperature values are unlikely to be reached in SiC. A rough upper estimate of the one-phonon exchange rate, from the 2 eV strain coupling and the density and sound speeds of SiC, gives a rate divided by $2\pi$ of about 0.03 GHz at 1 K, 0.1 GHz at 5 K and 0.4 GHz at 20 K, all below $D_+-D_-=0.66$ GHz. At 1 K and 5 K separate values $D_\pm$ are therefore the better description. Two-phonon processes, not estimated here, speed up the exchange at higher temperature.

\section{Relation to real divacancies}

The fine-structure constants used here are round model values, not measurements of a particular axial divacancy in 4H-SiC. The strain coupling and the strain are also assumed, and the Jahn-Teller values are illustrative. The example also assumes a single, known strain, which need not hold across a sample. With all other inputs fixed, a spread from $2\times10^{-5}$ to $1\times10^{-4}$ moves the spin-orbit shift from 0.795 to 0.165 GHz. A transverse electric field can also split the orbitals. It adds to the strain term as a vector in the orbital plane, so in general it changes both $\delta$ and $\phi$. Basal divacancies lack the threefold axis, so their orbitals are split without applied strain and further spin terms are allowed; Eq.~\eqref{result} is not a complete description of them.

The inputs and main results are listed in the numerical output that follows.

\section*{Calculated quantities}
\begin{verbatim}
Input: spin-orbit lambda = 4.00 GHz, spin-spin D = 1.00 GHz
Input: transverse spin-spin d2 = 0.40 GHz, d1 = 0.05 GHz
Input: orbital strain coupling = 2.0 eV per unit strain
Input: strain = 5.0e-05, strain angle = 25 deg
Half splitting delta = 24.180 GHz
Orbital splitting Delta = 48.360 GHz = 0.200 meV
Ratio lambda/delta = 0.1654
Two-particle zeta giving this lambda = 8.00 GHz
Orbital moment, ms=+1: upper +0.1632, lower -0.1632
Shift ratio on doubling lambda: no strain 2.000, strained 4.000
Second-order lambda^2/Delta = 0.3309 GHz
Exact axial-model shift = 0.3286 GHz
Higher-order remainder = -2.23 MHz
Transverse spin-spin addition to D shift = 3.28 MHz
Upper branch D: six-level 1.3318 GHz, formula 1.3341 GHz
Upper branch rhombic E: six-level +0.3347 GHz, formula +0.3338 GHz
Upper branch spin levels above its lowest: 1.0014 and 1.6696 GHz
Lower branch D: six-level 0.6682 GHz, formula 0.6659 GHz
Lower branch rhombic E: six-level -0.4653 GHz, formula -0.4662 GHz
Lower branch spin levels above its lowest: 0.2115 and 1.1395 GHz
Operator error ratio on doubling delta = 3.981
Strain sweep, axial model (d1 = d2 = 0):
  strain 0.0e+00: shifts +4.0000, -4.0000 GHz; lambda^2/Delta not defined
  strain 5.0e-06: shifts +2.2561, -2.2561 GHz; lambda^2/Delta 3.3085 GHz
  strain 1.0e-05: shifts +1.4399, -1.4399 GHz; lambda^2/Delta 1.6543 GHz
  strain 2.0e-05: shifts +0.7945, -0.7945 GHz; lambda^2/Delta 0.8271 GHz
  strain 5.0e-05: shifts +0.3286, -0.3286 GHz; lambda^2/Delta 0.3309 GHz
  strain 1.0e-04: shifts +0.1651, -0.1651 GHz; lambda^2/Delta 0.1654 GHz
Vibronic input: quantum 60 meV, Jahn-Teller energy 20 meV
Reduction factors: spin-orbit 0.4065, strain 0.7032
Unreduced spin-orbit constant = 9.840 GHz
Vibronic model: opposite part 0.3286 GHz, common part -2.906 MHz
Singlet at 0.5 eV: common D shift +0.1323 MHz
Direct strain shift of D at 10 GHz per unit strain = 0.50 MHz
Lifetime width for 15 ns = 10.61 MHz
Delta/k = 2.321 K
Fast-exchange mean spin-orbit shift at 1 K = -0.2710 GHz
Fast-exchange mean spin-orbit shift at 5 K = -0.0756 GHz
Fast-exchange mean spin-orbit shift at 20 K = -0.0192 GHz
\end{verbatim}
